# Langmuir–McLean Segregation of a Misfitting Dopant to an Oxide Surface

**The problem.** A dopant ion replaces a host cation of the same charge in an oxide. The dopant is larger than the host ion, and part of the strain energy it causes is released when it sits at the surface. The surface, however, has a limited number of sites, and collecting dopants there changes the configurational entropy. How many surface sites are occupied in equilibrium?

The model has $N_s$ surface sites that accept the dopant, $N_b$ bulk sites and $N$ dopants in total, with $N<N_b$. Each site holds one cation, host or dopant. Sites within each class are equivalent, and dopants do not interact until part (f). With $n$ dopants at the surface, define

$$\theta=\frac{n}{N_s},\qquad x=\frac{N-n}{N_b}.$$

The segregation energy $\Delta E$ is the energy change when a bulk dopant and a surface host ion exchange places. It is negative if the dopant prefers the surface.

The example is Ba on the Sr sites of a mixed conductor based on SrTiO$_3$, such as Sr(Ti,Fe)O$_3$, with an SrO-terminated surface. Rough typical values are $r_0=0.144$ nm for the host radius, $r_1=0.161$ nm for the dopant radius, bulk modulus $K=170$ GPa, shear modulus $G=115$ GPa and lattice constant $a_{\rm lat}=0.39$ nm. The chosen conditions are a film 50 nm thick (128 SrO layers, one free surface), an overall dopant fraction $c=0.02$ and $T=1073$ K. Energies are in eV.

## (a) How much strain energy does a misfitting ion store?

*Treat the ion as an elastic sphere of natural radius $r_1$ forced into a cavity of natural radius $r_0$ in a large elastic host. Use linear isotropic elasticity.*

**Solution.** Let ion and cavity meet at radius $a$. For a radial displacement $u(r)$, mechanical equilibrium requires the volume strain $u'+2u/r$ to be constant, so

$$u=Br+\frac{C}{r^2}.$$

In the host, $u$ must vanish far away, hence $B=0$. At the cavity wall $u=a-r_0$, hence $C=(a-r_0)r_0^2$. The radial strain is $-2C/r^3$ and each of the two tangential strains is $C/r^3$. Their sum is zero: the host is sheared but not compressed. Its energy density is $G$ times the sum of squared strains, $6GC^2/r^6$, so

$$E_{\rm host}=\int_{r_0}^{\infty}\frac{6GC^2}{r^6}\,4\pi r^2\,dr=\frac{8\pi GC^2}{r_0^3}=8\pi Gr_0(a-r_0)^2 .$$

In the ion, $u$ must be finite at the centre, hence $C=0$ and $B=(a-r_1)/r_1$. All three strains equal $B$, so the ion is compressed but not sheared:

$$E_{\rm ion}=\tfrac12K(3B)^2\,\tfrac{4\pi}{3}r_1^3=6\pi Kr_1(r_1-a)^2 .$$

Thus $K$ belongs to the ion and $G$ to the host. In the example the ion is assigned the bulk modulus of the oxide, which is an assumption. Write $k_h=8\pi Gr_0$ and $k_i=6\pi Kr_1$. Setting the derivative of the total energy with respect to $a$ to zero gives

$$k_h(a-r_0)=k_i(r_1-a),\qquad a=\frac{k_hr_0+k_ir_1}{k_h+k_i}.$$

Therefore $a-r_0=k_i(r_1-r_0)/(k_h+k_i)$ and $r_1-a=k_h(r_1-r_0)/(k_h+k_i)$. Inserting both,

$$E_{\rm el}=\frac{k_hk_i^2+k_ik_h^2}{(k_h+k_i)^2}(r_1-r_0)^2=\frac{k_hk_i}{k_h+k_i}(r_1-r_0)^2,$$

$$\boxed{E_{\rm el}=\frac{24\pi KG\,r_0r_1(r_1-r_0)^2}{3Kr_1+4Gr_0}}$$

With 1 GPa nm$^3$ = 6.2415 eV,

$$E_{\rm el}=\frac{24\pi(170)(115)(0.144)(0.161)(0.017)^2}{3(170)(0.161)+4(115)(0.144)}\times6.2415\ {\rm eV}=0.416\ {\rm eV}.$$

The common radius is $a=0.1534$ nm. A finite-element minimization of the strain energy agrees with the formula to within one part in $10^4$, for ion shear moduli of 40 and 200 GPa alike.

The misfit enters squared, so in linear elasticity a smaller ion also stores strain energy and also gains by leaving the bulk. Oversize is not required for segregation.

A surface ion can relax outward, but it still has neighbours. If the surface releases a fraction $f$ of the misfit energy, the elastic part of the segregation energy is

$$\Delta E=-fE_{\rm el}.$$

The value $f=0.75$ is chosen here, not derived. It gives $\Delta E=-0.312$ eV, or $-30.1$ kJ/mol. Differences in chemical bonding between surface and bulk would add to $\Delta E$ and are left out.

## (b) What relation holds for a system of any size?

*Count the configurations and compare the probabilities of $n$ and $n+1$ surface dopants.*

**Solution.** The number of arrangements with $n$ surface dopants is

$$W(n)=\binom{N_s}{n}\binom{N_b}{N-n}.$$

Each surface dopant contributes a Boltzmann factor $q=e^{-\Delta E/k_BT}$, so the probability is $P(n)\propto W(n)q^n$. From the factorials,

$$\frac{P(n+1)}{P(n)}=q\,\frac{N_s-n}{n+1}\,\frac{N-n}{N_b-N+n+1}.$$

Cross-multiplying,

$$(n+1)(N_b-N+n+1)P(n+1)=q(N_s-n)(N-n)P(n).$$

Now sum over $n$. On the left, rename $n+1$ as $n$. The added term $n=0$ is zero because of the factor $n$. On the right, the last term, $n=N_s$ or $n=N$, is zero too. Hence

$$\boxed{\langle n(N_b-N+n)\rangle=q\,\langle(N_s-n)(N-n)\rangle}$$

The left average counts the ways to exchange a surface dopant with a bulk host ion. The right average counts the reverse exchanges, weighted by their energy advantage.

This relation was tested by listing all 1001 arrangements of 4 dopants on 4 accessible surface sites, 2 surface sites blocked by an energy of $60k_BT$, and 8 bulk sites, with $q=e^{1.7}$. The two sides agreed to within $10^{-10}$. The blocked sites drop out, so $N_s$ must count accessible sites.

## (c) What is the isotherm of a large system, and which entropy opposes segregation?

**Solution.** The free energy at fixed $n$, apart from a constant, is

$$F(n)=n\Delta E-k_BT\ln W(n).$$

For large numbers, Stirling's formula $\ln m!\approx m\ln m-m$ gives

$$\frac{d}{dn}\ln\binom{N_s}{n}=\ln\frac{N_s-n}{n}=\ln\frac{1-\theta}{\theta}.$$

In the bulk factor the dopant number $N-n$ falls as $n$ grows, which reverses the sign:

$$\frac{d}{dn}\ln\binom{N_b}{N-n}=-\ln\frac{N_b-N+n}{N-n}=-\ln\frac{1-x}{x}.$$

Setting $dF/dn=0$ therefore gives

$$-\Delta E=k_BT\ln\frac{\theta}{1-\theta}+k_BT\ln\frac{1-x}{x}. \tag{1}$$

Dividing by $k_BT$ and exponentiating yields the Langmuir–McLean isotherm:

$$\boxed{\frac{\theta}{1-\theta}=\frac{x}{1-x}\,e^{-\Delta E/k_BT}} \tag{2}$$

The stationary point is a minimum, because

$$\frac{d^2F}{dn^2}=k_BT\left[\frac1n+\frac1{N_s-n}+\frac1{N-n}+\frac1{N_b-N+n}\right]>0 .$$

If a fraction $\varphi$ of all surface sites is accessible, the dopant fraction of the whole surface is $X=\varphi\theta$. Substituting $\theta=X/\varphi$ turns the left side of (2) into $X/(\varphi-X)$, so the surface saturates at $X=\varphi$.

Equation (1) says that the energy gained by one more transfer equals $T$ times the configurational entropy lost. The loss has two parts. For the example at 1073 K, whose occupancy is found in (d), the surface part is $-0.061$ eV and the bulk part is $0.373$ eV; their sum, 0.312 eV, equals $-\Delta E$.

The surface part is negative because fewer than half the surface sites are filled: one more dopant still increases the surface's mixing entropy. At this temperature the opposition comes from the bulk, where a dilute dopant has many sites to choose from. The limited number of surface sites acts through the rise of $\ln[\theta/(1-\theta)]$ with filling. This term changes sign at $\theta=1/2$ and diverges as $\theta\to1$, which prevents complete filling at finite temperature. It is thus the combined configurational entropy of both classes of sites that balances the segregation energy.

## (d) How does a thin film alter the occupancy?

*The surface draws its dopants from a finite film. Eliminate $x$ and evaluate the example.*

**Solution.** Inserting $\theta=n/N_s$ and $x=(N-n)/N_b$ into (2) gives

$$q(N_s-n)(N-n)=n(N_b-N+n).$$

Expanding and collecting powers of $n$,

$$(q-1)n^2-\big[q(N_s+N)+N_b-N\big]n+qN_sN=0 .$$

To choose the root, call the left side $p(n)$. Then $p(0)=qN_sN>0$. In the unexpanded form the first product vanishes at $n=N_s$ and at $n=N$, leaving $p(N_s)=-N_s(N_b-N+N_s)<0$ and $p(N)=-NN_b<0$. For $q>1$ the parabola opens upward, so its smaller root lies between 0 and the lesser of $N_s$ and $N$. The larger root exceeds both and is not physical.

Divide all numbers by $N_s$, and set $\nu=N/N_s$ and $b=N_b/N_s$. With $B=q(1+\nu)+b-\nu$, multiplying numerator and denominator of the smaller root by $B+\sqrt{\cdots}$ gives

$$\theta=\frac{2q\nu}{B+\sqrt{B^2-4(q-1)q\nu}} .$$

This form also remains finite at $q=1$.

In the example, $\nu=0.02\times128=2.56$ and $b=127$. With $k_BT=0.0925$ eV, $q=29.09$. Then $B=29.09\times3.56+124.44=228.0$ and $q\nu=74.47$, so

$$\theta=\frac{148.9}{228.0+\sqrt{228.0^2-4(28.09)(74.47)}}=0.341,$$

$$x=\frac{2.56-0.341}{127}=0.0175 .$$

About a third of the surface Sr sites carry Ba, which is 2.2 Ba per nm$^2$. The enrichment $\theta/x$ is 19.5, and the single surface layer holds 13% of all the Ba in the film.

Exact averages over $P(n)$ differ from this $\theta$ by $6.9\times10^{-5}$ for 400 surface sites and by $4.3\times10^{-6}$ for 6400. The error falls by a factor of 16 when the size grows by 16, as expected of a correction proportional to $1/N_s$.

## (e) What happens in the limits, and as temperature changes?

**Solution.** *Dilute limit.* If $\theta\ll1$ and $x\ll1$, both denominators in (2) are close to one:

$$\theta\approx xq .$$

There is then no competition for surface sites.

*Low temperature.* For $\Delta E<0$, $q\to\infty$ as $T\to0$. Since $(N_s-n)(N-n)=n(N_b-N+n)/q$, the left side must vanish. Hence $\theta\to\min(1,N/N_s)$: either the surface is full or the bulk is empty.

*High temperature.* For $q\to1$, equation (2) gives $\theta=x$. Configurational entropy alone produces no enrichment.

*Half filling.* If a large reservoir keeps $x$ fixed, setting $\theta=1/2$ in (1) removes the surface term and gives

$$T_{1/2}=\frac{-\Delta E}{k_B\ln[(1-x)/x]} .$$

For $x=0.02$ this is 929 K.

With $\Delta E$ and the composition of the film held fixed, the results are:

| $T$ (K) | $\theta$ | $x$ | dilute law $xq$ |
|---|---|---|---|
| 873 | 0.508 | 0.0162 | 1.02 |
| 1073 | 0.341 | 0.0175 | 0.51 |
| 1273 | 0.242 | 0.0183 | 0.31 |
| 1473 | 0.182 | 0.0187 | 0.22 |

Heating returns dopants to the bulk. At 873 K the dilute law predicts more dopants than sites, and even at 1473 K it is about 20% above the isotherm. The film reaches half filling at a lower temperature than the 929 K of the fixed reservoir, because segregation depletes its bulk.

The logarithm of equation (2) also shows how $\Delta E$ can be extracted from occupancies:

$$\ln\frac{\theta(1-x)}{(1-\theta)x}=-\frac{\Delta E}{k_BT}.$$

If $\Delta E$ is independent of temperature, a plot against $1/k_BT$ has slope $-\Delta E$. Both $\theta$ and the depleted $x$ must be inserted at each temperature.

## (f) How does crowding in the surface layer change the result?

*A full Ba layer would have a natural lattice constant larger than the host's by a fraction $\varepsilon=0.025$ (a rough value). Suppose that the layer stays in registry with the host and that its mismatch grows in proportion to $\theta$.*

**Solution.** The layer has two equal in-plane strains of magnitude $e=\theta\varepsilon$. The sign does not affect the energy. The strain $z$ normal to the surface is free. With $\lambda=K-2G/3$, the energy density is

$$\frac{\lambda}{2}(2e+z)^2+G(2e^2+z^2).$$

Setting its derivative with respect to $z$ to zero gives $z=-2\lambda e/(\lambda+2G)$, and hence $2e+z=4Ge/(\lambda+2G)$. Substitution gives

$$2Ge^2+\frac{8\lambda G^2+4G\lambda^2}{(\lambda+2G)^2}e^2
=2Ge^2\,\frac{3\lambda+2G}{\lambda+2G}=Me^2,$$

$$M=\frac{18KG}{3K+4G},$$

where the last step uses $3\lambda+2G=3K$ and $\lambda+2G=K+4G/3$.

Assign a volume $a_{\rm lat}^3$ to each surface site. The layer energy is then $N_sw\theta^2$ with $w=Ma_{\rm lat}^3\varepsilon^2=0.084$ eV. Since $N_sw\theta^2=wn^2/N_s$, its derivative with respect to $n$ is $2w\theta$, and this adds to $\Delta E$ in the equilibrium condition:

$$\frac{\theta}{1-\theta}=\frac{x}{1-x}\exp\left[-\frac{\Delta E+2w\theta}{k_BT}\right].$$

Solved together with dopant conservation at 1073 K, this lowers $\theta$ from 0.341 to 0.254. The simple isotherm thus overestimates the filling if this repulsion is present. The estimate depends on the assigned layer volume and on the assumed linear growth of the mismatch. It also counts all of $w\theta^2$ as interaction, although the derivation would apply equally to a buried layer, and misfitting spheres deep in an isotropic medium do not interact. Summing the interaction that a flat free surface mediates between such spheres gives a smaller coefficient, 0.03 to 0.055 eV for centres 0.195 to 0.144 nm deep, and $\theta=0.30$ to $0.28$.

## (g) How far can the example be trusted?

*Size the other omissions, changing one at a time from the model of part (d) at 1073 K.*

**Solution.** *Strain release.* Taking $f=0.5$ gives $\theta=0.154$; complete release, $f=1$, gives $0.586$. The exponential turns a moderate uncertainty in energy into a large one in occupancy. Smaller values of $f$ are not excluded: in continuum elasticity a misfitting sphere whose centre lies one ionic radius below a flat free surface releases only $f\approx0.2$, which gives $\theta=0.05$. Larger values rest on the dopant being partly exposed, which the continuum model does not describe.

*Size of the misfit energy.* $E_{\rm el}$ depends on the volume over which the misfit is spread. A sphere with the volume of a unit cell ($r_0=0.242$ nm) and the 2.5% mismatch of part (f) gives only 0.085 eV in the same formula, and $\theta=0.039$ at $f=0.75$. Taken alone as the mixing parameter of a regular solution, 0.416 eV would limit the solubility of Ba to about 1.2% at 1073 K, below $c=0.02$, whereas BaTiO$_3$ and SrTiO$_3$ mix in all proportions at this temperature, which requires a parameter below $2k_BT=0.185$ eV. An $E_{\rm el}$ of 0.185 eV gives $\theta=0.08$. The ionic-radius estimate is therefore probably too high for this pair. Together, $f$ and $E_{\rm el}$ are the largest uncertainties in the example.

*Anharmonic compression.* Suppose that the ion's bulk modulus rises with pressure $p$ as $K+K'p$, with $K'=4$. Let $v$ be its volume relative to the natural volume $V_1$. Integrating $-v\,dp/dv=K+K'p$ from $p=0$ at $v=1$ gives $p=(K/K')(v^{-K'}-1)$. The stored energy, $-V_1\int_1^v p\,dv'$, is the Murnaghan form

$$E_{\rm ion}=KV_1\left[\frac{v^{1-K'}}{K'(K'-1)}+\frac{v}{K'}-\frac1{K'-1}\right].$$

Minimizing this plus the linear host energy raises $E_{\rm el}$ from 0.416 to 0.441 eV and $\theta$ to 0.384. For an ion too small by the same 0.017 nm, the energy falls from 0.371 to 0.333 eV. In this model the anharmonic term thus widens the difference between oversized and undersized dopants.

*Temperature.* $E_{\rm el}$ is proportional to a common scale factor in $K$ and $G$. If heating softens both by 10%, $\theta=0.276$. If the dopant's three vibrational frequencies are 10% lower at the surface than in the bulk, while those of the host ion are the same in both places, the classical partition function, proportional to $1/\omega$ for each mode, multiplies $q$ by $0.9^{-3}=1.37$. This gives $\theta=0.408$.

*A second layer.* If the next layer releases 20% of the misfit energy, a generous choice since continuum elasticity gives less than 1% at that depth, its occupancy is about 0.04, against 0.017 in the bulk. Most of the enrichment then remains in the first layer.

*Time.* The surface excess equals the dopant originally contained in a depth

$$L=a_{\rm lat}\frac{\theta-c}{c}=0.39\times\frac{0.321}{0.02}\ {\rm nm}=6.3\ {\rm nm}.$$

Diffusion from a deep bulk delivers most when the fraction just below the surface is held at zero. The profile is then $c\,{\rm erf}(y/2\sqrt{Dt})$ at depth $y$. The depth emptied is

$$\int_0^\infty{\rm erfc}\!\left(\frac{y}{2\sqrt{Dt}}\right)dy=2\sqrt{Dt}\int_0^\infty{\rm erfc}(s)\,ds=2\sqrt{\frac{Dt}{\pi}},$$

since integration by parts gives $\int_0^\infty{\rm erfc}(s)\,ds=(2/\sqrt\pi)\int_0^\infty se^{-s^2}ds=1/\sqrt\pi$. Equating this depth to $L$ gives a lower bound on the diffusivity needed to supply the layer in time $t$:

$$D_{\min}=\frac{\pi L^2}{4t}.$$

For 1000 h, $D_{\min}\approx9\times10^{-20}$ cm$^2$/s. If cation diffusion is slower than this, diffusion from an initially uniform bulk cannot supply the calculated occupancy in that time. The bound is not sufficient, because a filling surface needs dopants just below it and so draws less than a perfect sink. Solving the diffusion across the 128 layers with the surface equilibrium included gives $\theta\approx0.21$ at $D_{\min}$, about 60% of the excess; 90% of the excess needs about $8D_{\min}$. The estimate assumes that no force acts on the dopants below the surface layer. It does not cover an attraction reaching several layers deep, which would pull dopants toward the surface but also hold some of them in the layers below it.

*The real electrode.* Ba and Sr are both divalent, so Ba carries no net charge relative to the site. Other dopants, such as Sr on La sites, do carry one. For a singly charged dopant, a potential difference of 0.1 V between surface and bulk changes $\Delta E$ by 0.1 eV, which at 1073 K changes the odds $\theta/(1-\theta)$ by a factor of about three at fixed $x$. Real surfaces may also reconstruct or form a separate oxide phase, and then a fixed set of equivalent sites no longer describes them. The calculated $\theta=0.34$ is therefore an illustration of the isotherm, not a prediction for Ba in SrTiO$_3$: $f$ between 0.5 and 1 spans 0.15 to 0.59, and a smaller $f$ or $E_{\rm el}$ brings $\theta$ below 0.1. The numerical output below lists the values used.

## Table of computed values

```
INPUTS (rough typical values, then chosen conditions)
host, dopant radius: 0.144, 0.161 nm
bulk, shear modulus: 170, 115 GPa
lattice constant: 0.39 nm; layer mismatch: 0.025
released fraction f: 0.75; total dopant: 0.020
film: 50 nm = 128 layers; T = 1073 K
dopants per surface site: 2.56
SEGREGATION ENERGY
common radius a: 0.1534 nm
misfit energy, formula: 0.4155 eV
misfit energy, finite elements: 0.4155 eV
dE: -0.3116 eV = -30.1 kJ/mol
kT: 0.09246 eV; q = exp(-dE/kT): 29.09
EQUILIBRIUM AT THE TEMPERATURE OF USE
surface occupancy theta: 0.3410
dopant areal density: 2.24 per nm^2
bulk fraction left: 0.01747
share of dopant at surface: 13.3 %
enrichment theta/x: 19.5
entropy cost T*dS, surface part: -0.0609 eV
entropy cost T*dS, bulk part: 0.3726 eV
entropy cost T*dS, sum: 0.3116 eV
canonical-sum error, 400 sites: 6.9e-05
canonical-sum error, 6400 sites: 4.3e-06
half-occupancy T at fixed x = 0.02: 929 K
dE from slope of exact sums: -0.3116 eV
TEMPERATURE: theta, bulk fraction, dilute law x*q
873 K: 0.5083, 0.01615, 1.017
1073 K: 0.3410, 0.01747, 0.508
1273 K: 0.2416, 0.01826, 0.313
1473 K: 0.1819, 0.01873, 0.218
NEGLECTED EFFECTS AT THE TEMPERATURE OF USE
theta for f = 0.50: 0.1544
theta for f = 1.00: 0.5856
layer repulsion w: 0.0839 eV; theta: 0.2535
anharmonic misfit energy: 0.4407 eV; theta: 0.3836
smaller ion, radius 0.127 nm: linear 0.3712 eV, anharmonic 0.3332 eV
moduli 10 % softer: theta = 0.2756
surface modes 10 % softer: factor 1.372, theta = 0.4076
second layer, 20 % release: occupancy 0.0419
supply depth: 6.26 nm
least D to supply layer in 1000 h: 8.55e-20 cm^2/s
```
